# Counting Response Equations for Spin-Spin Couplings with Vertex Covers: a numerical check

```python
"""
Result under test: 9*tau equations suffice for the response part of a wanted
set of NMR spin-spin couplings, tau = size of a minimum vertex cover of the
graph whose vertices are nuclei and whose edges are the wanted pairs. This is
the minimum only if the right-hand sides are linearly independent and no
symmetry relates different couplings or the terms within one coupling. In SiH4
symmetry does so: 9 equations at one H give every isotropic coupling.
Nine operators per nucleus: 1 Fermi contact (FC), 3 paramagnetic spin-orbit
(PSO, orbital), 5 independent spin-dipole (SD). The diamagnetic term (DSO) is
an expectation value. Energy = m_K . K_KL . m_L, atomic units; K is stored
without its factor alpha^4. g = occupied-virtual matrix elements of an
operator, x = its response, M x = g.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, cho_factor, cho_solve, null_space
from pyscf import gto, scf, ao2mo, dft

rng = np.random.default_rng(7)
EPS = np.zeros((3, 3, 3))
for p in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    EPS[p] = 1.0
    EPS[p[0], p[2], p[1]] = -1.0

# orthonormal basis of symmetric traceless 3x3 matrices
TRACELESS = np.zeros((5, 3, 3))
for m, (a, b) in enumerate([(0, 1), (0, 2), (1, 2)]):
    TRACELESS[m, a, b] = TRACELESS[m, b, a] = 1 / np.sqrt(2)
TRACELESS[3] = np.diag([1, -1, 0]) / np.sqrt(2)
TRACELESS[4] = np.diag([-1, -1, 2]) / np.sqrt(6)


# ---------------------------------------------------------------- graphs
def minimum_cover(edges):
    """Exact minimum vertex cover: split components, branch on max degree."""
    adjacency = {}
    for u, v in edges:
        adjacency.setdefault(u, set()).add(v)
        adjacency.setdefault(v, set()).add(u)

    def without(adj, gone):
        return {u: adj[u] - gone for u in adj if u not in gone}

    def solve(adj):
        adj = {u: nb for u, nb in adj.items() if nb}
        if not adj:
            return set()
        start = min(adj)
        component, stack = {start}, [start]
        while stack:
            for w in adj[stack.pop()]:
                if w not in component:
                    component.add(w)
                    stack.append(w)
        if len(component) < len(adj):
            inside = {u: adj[u] for u in component}
            return solve(inside) | solve(without(adj, component))
        v = max(sorted(adj), key=lambda u: len(adj[u]))
        take_v = {v} | solve(without(adj, {v}))
        if len(adj[v]) == 1:
            return take_v
        take_neighbours = adj[v] | solve(without(adj, adj[v] | {v}))
        return min(take_v, take_neighbours, key=len)

    return solve(adjacency)


def exhaustive_cover_size(n, edges):
    for size in range(n + 1):
        for subset in itertools.combinations(range(n), size):
            if all(u in subset or v in subset for u, v in edges):
                return size


def random_graph(n, probability):
    return [e for e in itertools.combinations(range(n), 2)
            if rng.random() < probability]


for trial in range(60):
    n = int(rng.integers(3, 10))
    edges = random_graph(n, rng.uniform(0.2, 0.9))
    cover = minimum_cover(edges)
    assert all(u in cover or v in cover for u, v in edges)
    assert len(cover) == exhaustive_cover_size(n, edges)
    matched, matching = set(), 0
    for u, v in edges:
        if u not in matched and v not in matched:
            matched |= {u, v}
            matching += 1
    assert matching <= len(cover) <= 2 * matching

# operator-level graphs: 0 = FC, 1..3 = PSO, 4..8 = SD
PSO = (1, 2, 3)
for trial in range(8):
    edges = random_graph(5, 0.55) if trial else list(
        itertools.combinations(range(5), 2))
    tau = exhaustive_cover_size(5, edges)
    isotropic = [((u, p), (v, p)) for u, v in edges for p in range(9)]
    tensor = [((u, p), (v, q)) for u, v in edges for p in range(9)
              for q in range(9) if (p in PSO) == (q in PSO)]
    assert len(minimum_cover(isotropic)) == 9 * tau
    assert len(minimum_cover(tensor)) == 9 * tau


def determined_pairs(mixing):
    """Off-diagonal entries of a symmetric S fixed by knowledge of S@mixing."""
    n = len(mixing)
    entries = list(itertools.combinations_with_replacement(range(n), 2))
    columns = []
    for u, v in entries:
        unit = np.zeros((n, n))
        unit[u, v] = unit[v, u] = 1.0
        columns.append((unit @ mixing).ravel())
    free = np.abs(null_space(np.array(columns).T)).sum(axis=1)
    return {e for e, f in zip(entries, free) if e[0] != e[1] and f < 1e-9}


ALL_PAIRS = list(itertools.combinations(range(5), 2))
unit5 = np.eye(5)
named_known = determined_pairs(unit5[:, :4])
mixed_known = determined_pairs(rng.normal(size=(5, 4)))
assert named_known == set(ALL_PAIRS) and len(mixed_known) == 0
span_01 = np.array([unit5[0] + 2 * unit5[1], unit5[0] - unit5[1]]).T
assert determined_pairs(span_01) == {e for e in ALL_PAIRS if e[0] < 2}
partly_mixed = np.array([unit5[0], unit5[1] + unit5[2]]).T
assert determined_pairs(partly_mixed) == {e for e in ALL_PAIRS if e[0] == 0}


# ------------------------------------------------------------- operators
def nuclear_operators(mol, nucleus):
    """Real AO matrices: FC (n,n), PSO (3,n,n), SD (3,3,n,n)."""
    n, centre = mol.nao, mol.atom_coord(nucleus)
    with mol.with_rinv_origin(centre):
        bra2 = mol.intor('int1e_ipiprinv', comp=9).reshape(3, 3, n, n)
        split = mol.intor('int1e_iprinvip', comp=9).reshape(3, 3, n, n)
    second = (bra2 + bra2.transpose(0, 1, 3, 2)
              + split + split.transpose(1, 0, 2, 3))
    ao = mol.eval_gto('GTOval_sph', centre[None, :])[0]
    delta = np.outer(ao, ao)
    sd = second + 4 * np.pi / 3 * np.einsum('ab,mn->abmn', np.eye(3), delta)
    pso = np.einsum('cab,abmn->cmn', EPS, split)
    return 8 * np.pi / 3 * delta, pso, sd


def make_grid(mol, level=4):
    grid = dft.gen_grid.Grids(mol)
    grid.level, grid.prune = level, None
    grid.build()
    return grid.coords, grid.weights


class Response:
    """RHF state, the two response matrices, nine gradients per nucleus."""

    def __init__(self, mol):
        self.mol = mol
        self.mf = scf.RHF(mol)
        self.mf.verbose = 0
        self.mf.conv_tol, self.mf.conv_tol_grad = 1e-12, 1e-8
        self.mf.kernel()
        assert self.mf.converged
        nocc = mol.nelectron // 2
        co, cv = self.mf.mo_coeff[:, :nocc], self.mf.mo_coeff[:, nocc:]
        nvir = cv.shape[1]
        eri = mol.intor('int2e', aosym='s8')
        ovov = ao2mo.general(eri, (co, cv, co, cv), compact=False)
        oovv = ao2mo.general(eri, (co, co, cv, cv), compact=False)
        ovov = ovov.reshape(nocc, nvir, nocc, nvir)
        oovv = oovv.reshape(nocc, nocc, nvir, nvir)
        size = nocc * nvir
        energy = self.mf.mo_energy
        self.gap = (energy[None, nocc:] - energy[:nocc, None]).ravel()
        direct = oovv.transpose(0, 2, 1, 3).reshape(size, size)
        crossed = ovov.transpose(0, 3, 2, 1).reshape(size, size)
        self.triplet = np.diag(self.gap) - direct - crossed
        self.imaginary = np.diag(self.gap) - direct + crossed
        self.factor_t = cho_factor(self.triplet)
        self.factor_i = cho_factor(self.imaginary)
        self.operators = [nuclear_operators(mol, k) for k in range(mol.natm)]
        self.gradients = []
        for fc, pso, sd in self.operators:
            five = np.einsum('mab,abpq->mpq', TRACELESS, sd)
            nine = np.concatenate([fc[None], pso, five])
            self.gradients.append(
                np.array([(co.T @ h @ cv).ravel() for h in nine]))
        self.equations = 0

    def solve(self, nucleus):
        g = self.gradients[nucleus]
        x = np.empty_like(g)
        for p in range(9):
            factor = self.factor_i if p in PSO else self.factor_t
            x[p] = cho_solve(factor, g[p])
            self.equations += 1
        return x

    def isotropic_parts(self, x, other):
        products = np.einsum('px,px->p', x, self.gradients[other])
        return np.array([-products[0], -products[4:].sum() / 3,
                         -4 * products[1:4].sum() / 3])

    def tensor(self, x, other):
        def spin_part(v):
            return (np.einsum('ac,x->acx', np.eye(3), v[0])
                    + np.einsum('mac,mx->acx', TRACELESS, v[4:]))
        g = self.gradients[other]
        return (-4 * x[1:4] @ g[1:4].T
                - np.einsum('acx,bcx->ab', spin_part(x), spin_part(g)))


bond = 1.48
corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
atoms = [['Si', (0.0, 0.0, 0.0)]] + [
    ['H', tuple(bond / np.sqrt(3) * c)] for c in corners]

# ------------- small basis: integrals by quadrature, tensor by finite field
small_mol = gto.M(atom=atoms, basis='6-31g', verbose=0)
small = Response(small_mol)
coords, weights = make_grid(small_mol)
ao = small_mol.eval_gto('GTOval_sph_deriv1', coords)
r = coords - small_mol.atom_coord(1)
dist = np.linalg.norm(r, axis=1)
_, pso_h, sd_h = small.operators[1]
for a, b in [(0, 1), (2, 2)]:
    kernel = (3 * r[:, a] * r[:, b] - (a == b) * dist**2) / dist**5
    numeric = ao[0].T @ ((weights * kernel)[:, None] * ao[0])
    assert np.abs(numeric - sd_h[a, b]).max() < 5e-3 * np.abs(sd_h).max()
curl_z = r[:, 0, None] * ao[2] - r[:, 1, None] * ao[1]
numeric = ao[0].T @ ((weights / dist**3)[:, None] * curl_z)
# a common sign of all PSO matrices cancels in every coupling
pso_error = min(np.abs(numeric - pso_h[2]).max(),
                np.abs(numeric + pso_h[2]).max())
assert pso_error < 5e-3 * np.abs(pso_h).max()
del ao, curl_z

n = small_mol.nao
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
eri4 = small_mol.intor('int2e').reshape(n, n, n, n)
coulomb = eri4.reshape(n * n, n * n)
exchange = eri4.transpose(0, 3, 1, 2).reshape(n * n, n * n)
overlap2 = np.kron(np.eye(2), small_mol.intor('int1e_ovlp'))
core2 = np.kron(np.eye(2), small.mf.get_hcore())


def moment_operator(nucleus, a):
    """Two-component operator multiplying Cartesian moment component a."""
    fc, pso, sd = small.operators[nucleus]
    h = np.kron(np.eye(2), -1j * pso[a])
    for c in range(3):
        h = h + np.kron(pauli[c] / 2, sd[a, c] + (a == c) * fc)
    return h


def two_component_density(perturbation):
    density = np.kron(np.eye(2), small.mf.make_rdm1() / 2).astype(complex)
    for _ in range(400):
        d4 = density.reshape(2, n, 2, n)
        fock = (core2 + perturbation).reshape(2, n, 2, n).copy()
        j = (coulomb @ (d4[0, :, 0] + d4[1, :, 1]).ravel()).reshape(n, n)
        for s in range(2):
            fock[s, :, s] += j
            for t in range(2):
                k = exchange @ d4[s, :, t].ravel()
                fock[s, :, t] -= k.reshape(n, n)
        _, c = eigh(fock.reshape(2 * n, 2 * n), overlap2)
        occupied = c[:, :small_mol.nelectron]
        new = occupied @ occupied.conj().T
        change = np.abs(new - density).max()
        density = new
        if change < 1e-11:
            return density
    raise AssertionError('two-component SCF did not converge')


step = 3e-4
finite = {0: np.zeros((3, 3)), 2: np.zeros((3, 3))}
for a in range(3):
    h = moment_operator(1, a)
    difference = (two_component_density(step * h)
                  - two_component_density(-step * h)) / (2 * step)
    for other in finite:
        for b in range(3):
            finite[other][a, b] = np.einsum(
                'ij,ji->', moment_operator(other, b), difference).real
x_small = small.solve(1)
field_error = 0.0
for other, reference in finite.items():
    derived = small.tensor(x_small, other)
    error = np.abs(derived - reference).max() / np.abs(reference).max()
    field_error = max(field_error, error)
assert field_error < 3e-4


# ------------------------------------------------------ diamagnetic term
def dso_integral(mol, density, pairs):
    points, w = make_grid(mol)
    phi = mol.eval_gto('GTOval_sph', points)
    rho = np.einsum('gm,gm->g', phi @ density, phi)
    values = []
    for u, v in pairs:
        ru, rv = points - mol.atom_coord(u), points - mol.atom_coord(v)
        cube = (np.linalg.norm(ru, axis=1) * np.linalg.norm(rv, axis=1))**3
        values.append(np.sum(w * rho * np.sum(ru * rv, axis=1) / cube))
    return np.array(values)


# Green's identity on H2 moves all derivatives from 1/r to the density
h2 = gto.M(atom='H 0 0 0; H 0 0 0.74', basis='6-31g**', verbose=0)
h2_density = scf.RHF(h2).run(verbose=0).make_rdm1()
points, w = make_grid(h2)
d = h2.eval_gto('GTOval_sph_deriv2', points)
laplacian = 2 * np.einsum('gm,gm->g', (d[4] + d[7] + d[9]) @ h2_density, d[0])
for axis in (1, 2, 3):
    laplacian += 2 * np.einsum('gm,gm->g', d[axis] @ h2_density, d[axis])
at_nuclei = h2.eval_gto('GTOval_sph', h2.atom_coords())
rho_nuclei = np.einsum('gm,gm->g', at_nuclei @ h2_density, at_nuclei)
r0 = np.linalg.norm(points - h2.atom_coord(0), axis=1)
r1 = np.linalg.norm(points - h2.atom_coord(1), axis=1)
separation = np.linalg.norm(h2.atom_coord(0) - h2.atom_coord(1))
green = (0.5 * np.sum(w * laplacian / (r0 * r1))
         + 2 * np.pi * rho_nuclei.sum() / separation)
assert abs(green - dso_integral(h2, h2_density, [(0, 1)])[0]) < 1e-3


# ---------------------------------------------- worked example: SiH4
def uncontracted(element):
    primitives = set()
    for shell in gto.basis.load('cc-pvdz', element):
        for row in shell[1:]:
            if not isinstance(row, int):
                primitives.add((shell[0], float(row[0])))
    return [[l, [e, 1.0]] for l, e in sorted(primitives)]


mol = gto.M(atom=atoms, verbose=0,
            basis={'Si': uncontracted('Si'), 'H': uncontracted('H')})
silane = Response(mol)
lowest_t = np.linalg.eigvalsh(silane.triplet)[0]
lowest_i = np.linalg.eigvalsh(silane.imaginary)[0]
assert lowest_t > 0 and lowest_i > 0

# independent operators at a hydrogen nucleus
fc_h, pso_h, sd_h = silane.operators[1]
for fc, _, sd in silane.operators:
    trace = np.einsum('aamn->mn', sd)
    assert np.abs(trace).max() < 1e-6 * np.abs(fc).max()


def rank(matrices):
    singular = np.linalg.svd(matrices.reshape(-1, mol.nao**2),
                             compute_uv=False)
    return int(np.sum(singular > 1e-7 * singular[0]))


six_sd = np.array([sd_h[a, b] for a in range(3) for b in range(a, 3)])
spin_all = sd_h + np.einsum('ab,mn->abmn', np.eye(3), fc_h)
ranks = (rank(fc_h[None]), rank(pso_h), rank(six_sd), rank(spin_all))
assert ranks == (1, 3, 5, 6)

# equation counts for several wanted sets; nucleus 0 is Si
one_bond = [(0, k) for k in range(1, 5)]
two_bond = list(itertools.combinations(range(1, 5), 2))
wanted_sets = {'all ten couplings': ALL_PAIRS, 'four Si-H': one_bond,
               'six H-H': two_bond}
counts = {}
full_solutions = [silane.solve(k) for k in range(5)]
worst = 0.0
for label, pairs in wanted_sets.items():
    cover = minimum_cover(pairs)
    silane.equations = 0
    solved = {k: silane.solve(k) for k in cover}
    for u, v in pairs:
        source, target = (u, v) if u in solved else (v, u)
        one_way = silane.tensor(solved[source], target)
        other_way = silane.tensor(full_solutions[target], source).T
        scale = np.abs(other_way).max()
        worst = max(worst, np.abs(one_way - other_way).max() / scale)
    counts[label] = (len(cover), silane.equations)
assert worst < 1e-7

representative_sizes = [len(minimum_cover([e, f]))
                        for e in one_bond for f in two_bond]

# one perturbed hydrogen gives both symmetry-distinct couplings
silane.equations = 0
x_h = silane.solve(1)
single_count = silane.equations
parts_sih = silane.isotropic_parts(x_h, 0)
parts_hh = silane.isotropic_parts(x_h, 2)
for parts, other in [(parts_sih, 0), (parts_hh, 2)]:
    trace = np.trace(silane.tensor(x_h, other)) / 3
    assert np.isclose(parts.sum(), trace, rtol=1e-8, atol=1e-8)
for pairs, parts in [(one_bond, parts_sih), (two_bond, parts_hh)]:
    for u, v in pairs:
        again = silane.isotropic_parts(full_solutions[u], v)
        assert np.abs(again - parts).max() < 1e-5 * np.abs(parts).max()

dso = 2 / 3 * dso_integral(mol, silane.mf.make_rdm1(), [(0, 1), (1, 2)])
alpha = const.fine_structure
hartree = const.physical_constants['Hartree energy'][0]
moment_unit = const.e * const.hbar / const.m_e
to_reduced = alpha**4 * hartree / moment_unit**2 / 1e19
gamma_h = (const.physical_constants['proton g factor'][0] / 2
           * const.m_e / const.m_p)
to_hertz_hh = alpha**4 * gamma_h**2 * hartree / const.h
sih = np.append(parts_sih, dso[0]) * to_reduced
hh = np.append(parts_hh, dso[1]) * to_reduced
j_hh = (parts_hh.sum() + dso[1]) * to_hertz_hh


# one-sided against two-sided evaluation with unfinished iterations
def iterate(g, steps):
    x = np.zeros_like(g)
    for _ in range(steps):
        x = x + (g - silane.triplet @ x) / silane.gap
    return x


g_si, g_h = silane.gradients[0][0], silane.gradients[1][0]
exact = g_si @ x_h[0]
one_5, one_10 = g_si @ iterate(g_h, 5), g_si @ iterate(g_h, 10)
x5_si, x5_h = iterate(g_si, 5), iterate(g_h, 5)
two_5 = g_si @ x5_h + g_h @ x5_si - x5_si @ silane.triplet @ x5_h
assert abs(two_5 - one_10) < 1e-8 * abs(exact)

# --------------------------------------------------------------- output
print(f'SiH4 bond length: {bond:.2f} angstrom')
print(f'basis functions (uncontracted cc-pVDZ): {mol.nao}')
print(f'unknowns per response equation: {silane.gap.size}')
print(f'RHF energy: {silane.mf.e_tot:.6f} hartree')
print(f'lowest eigenvalue, triplet matrix: {lowest_t:.4f} hartree')
print(f'lowest eigenvalue, imaginary matrix: {lowest_i:.4f} hartree')
print('independent operators at H: FC %d, PSO %d, SD %d, FC+SD %d' % ranks)
print(f'equations if all 5 nuclei are perturbed: {9 * mol.natm}')
for label, (size, equations) in counts.items():
    print(f'{label}: cover {size} nuclei, {equations} equations')
print('one Si-H and one H-H representative: cover from '
      f'{min(representative_sizes)} to {max(representative_sizes)} nuclei')
print(f'equations with one H perturbed: {single_count}')
print(f'pairs fixed by 4 named solves: {len(named_known)} of 10')
print(f'pairs fixed by 4 random mixtures: {len(mixed_known)} of 10')
print(f'largest relative K-L exchange mismatch: {worst:.1e}')
print(f'finite-field tensor, relative mismatch (6-31G): {field_error:.1e}')
for name, values in [('Si-H', sih), ('H-H', hh)]:
    for kind, value in zip(('FC', 'SD', 'PSO', 'DSO'), values):
        print(f'K({name}) {kind}: {value:.4f} 1e19 T^2/J')
    print(f'K({name}) total: {values.sum():.4f} 1e19 T^2/J')
print(f'J(H-H) total: {j_hh:.3f} Hz')
print('relative errors of the Si-H contact term, unfinished iterations:')
print(f'  one side, 5 steps: {(one_5 - exact) / exact:.3e}')
print(f'  one side, 10 steps: {(one_10 - exact) / exact:.3e}')
print(f'  both sides, 5 steps each: {(two_5 - exact) / exact:.3e}')
print('done: every assertion held')
```

Output:

```
SiH4 bond length: 1.48 angstrom
basis functions (uncontracted cc-pVDZ): 69
unknowns per response equation: 540
RHF energy: -291.244016 hartree
lowest eigenvalue, triplet matrix: 0.2511 hartree
lowest eigenvalue, imaginary matrix: 0.3730 hartree
independent operators at H: FC 1, PSO 3, SD 5, FC+SD 6
equations if all 5 nuclei are perturbed: 45
all ten couplings: cover 4 nuclei, 36 equations
four Si-H: cover 1 nuclei, 9 equations
six H-H: cover 3 nuclei, 27 equations
one Si-H and one H-H representative: cover from 1 to 2 nuclei
equations with one H perturbed: 9
pairs fixed by 4 named solves: 10 of 10
pairs fixed by 4 random mixtures: 0 of 10
largest relative K-L exchange mismatch: 4.6e-14
finite-field tensor, relative mismatch (6-31G): 3.1e-06
K(Si-H) FC: 87.7124 1e19 T^2/J
K(Si-H) SD: -0.0196 1e19 T^2/J
K(Si-H) PSO: -0.2187 1e19 T^2/J
K(Si-H) DSO: 0.0119 1e19 T^2/J
K(Si-H) total: 87.4861 1e19 T^2/J
K(H-H) FC: -0.1726 1e19 T^2/J
K(H-H) SD: 0.0061 1e19 T^2/J
K(H-H) PSO: 0.0976 1e19 T^2/J
K(H-H) DSO: -0.1960 1e19 T^2/J
K(H-H) total: -0.2648 1e19 T^2/J
J(H-H) total: -3.181 Hz
relative errors of the Si-H contact term, unfinished iterations:
  one side, 5 steps: -2.009e-01
  one side, 10 steps: -3.326e-02
  both sides, 5 steps each: -3.326e-02
done: every assertion held
```
